# Exposure That Suppresses a Flux Variation a Hundredfold in Atomic Layer Deposition: a program that tests the result

```python
"""
Result under test: for irreversible self-limiting adsorption on equal sites,
coverage = 1 - exp(-x), and a small relative flux variation d changes the
coverage by the relative amount G*d, with G = x/(exp(x)-1).
G = 1/100 has one positive solution, x close to 6.47.
  x = s0*F*t/N   dimensionless exposure
  s0 = reaction probability on an open site, F = molecular flux,
  t = pulse time, N = adsorption sites per area.
Neglected effects (slow sites, gas depletion, parasitic growth, desorption)
are sized for the same example. All rate equations use x as their time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def gain(x):
    return x / np.expm1(x)


def exposure_for_reduction(reduction):
    a = 1.0 / reduction
    return float(-a - lambertw(-a * np.exp(-a), -1).real)


def integrate(rate, size, x):
    sol = solve_ivp(rate, (0.0, x), np.zeros(size), method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def numerical_gain(uptake, x, step=1e-3):
    """Logarithmic derivative of uptake with respect to the flux scale."""
    high, low = uptake(1 + step, x), uptake(1 - step, x)
    return np.log(high / low) / np.log((1 + step) / (1 - step))


def ideal_uptake(scale, x):
    return integrate(lambda s, y: scale * (1 - y), 1, x)[0]


# Coverage law from random impacts on a finite set of sites
rng = np.random.default_rng(7)
site_count = 400000
x_root = exposure_for_reduction(100)
for x in (1.0, 3.0, x_root):
    hits = rng.integers(0, site_count, int(round(x * site_count)))
    open_sites = site_count - np.count_nonzero(
        np.bincount(hits, minlength=site_count))
    expected = site_count * np.exp(-x)
    # at least five standard deviations of the counting noise
    assert abs(open_sites - expected) < 5 * np.sqrt(expected)

# Sensitivity and root from the integrated rate equation
for x in (0.1, 1.0, 3.0, x_root):
    assert abs(numerical_gain(ideal_uptake, x) / gain(x) - 1) < 1e-4
root_from_rate = brentq(
    lambda x: numerical_gain(ideal_uptake, x) - 0.01, 1.0, 12.0, xtol=1e-8)
assert abs(root_from_rate - x_root) < 1e-4
for reduction in (10, 1000):
    x = exposure_for_reduction(reduction)
    assert abs(numerical_gain(ideal_uptake, x) * reduction - 1) < 1e-4
assert np.all(np.diff(gain(np.linspace(0.01, 30, 3000))) < 0)

iterates = [6.0]
for _ in range(12):
    iterates.append(float(np.log(1 + 100 * iterates[-1])))
assert abs(iterates[-1] - root_from_rate) < 1e-4
map_slope = 100 / (1 + 100 * x_root)
x_absolute = brentq(lambda x: x * np.exp(-x) - 0.01, 1.0, 12.0)

# Finite flux variation
variation = 0.05
base = ideal_uptake(1.0, x_root)


def finite_change(d):
    return -np.expm1(-x_root * d) / np.expm1(x_root)


for d in (variation, -variation):
    direct = ideal_uptake(1 + d, x_root) / base - 1
    assert abs(direct / finite_change(d) - 1) < 1e-5
d_small = 0.002
curvature = (ideal_uptake(1 + d_small, x_root)
             + ideal_uptake(1 - d_small, x_root) - 2 * base) / base
second_order = -gain(x_root) * x_root * d_small**2
assert abs(curvature / second_order - 1) < 1e-3

# Example: rough parameters, alumina deposition regime
molar_mass, temperature, pressure = 72.0, 473.0, 0.01   # g/mol, K, Torr
s0, sites_nm2 = 1e-3, 4.0
growth_nm, cycles = 0.1, 200
mass = molar_mass * 1e-3 / const.N_A
thermal = const.k * temperature
pressure_pa = pressure * const.torr
flux = pressure_pa / np.sqrt(2 * np.pi * mass * thermal)
density = pressure_pa / thermal
speed = np.sqrt(thermal / mass)
velocity_integral = quad(
    lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(density * speed * velocity_integral / flux - 1) < 1e-8
flux_nm2 = flux * 1e-18
rate_per_s = s0 * flux_nm2 / sites_nm2
pulse = x_root / rate_per_s
x_95 = np.log(20.0)
assert abs(ideal_uptake(1.0, x_95) - 0.95) < 1e-8
film_nm = growth_nm * cycles * base

# Slow sites
slow_fraction, slow_ratio = 0.1, 0.1


def slow_gain(x):
    xs = slow_ratio * x
    top = (1 - slow_fraction) * x * np.exp(-x) + slow_fraction * xs * np.exp(-xs)
    bottom = 1 - (1 - slow_fraction) * np.exp(-x) - slow_fraction * np.exp(-xs)
    return top / bottom


def slow_uptake(scale, x):
    speeds = np.array([1.0, slow_ratio])
    y = integrate(lambda s, y: scale * speeds * (1 - y), 2, x)
    return (1 - slow_fraction) * y[0] + slow_fraction * y[1]


x_slow = brentq(lambda x: slow_gain(x) - 0.01, 15.0, 100.0)
for x in (x_root, x_slow):
    assert abs(numerical_gain(slow_uptake, x) / slow_gain(x) - 1) < 1e-4

# Depletion of the gas along the wafer
gas_speed, gap, wafer = 5.0, 0.01, 0.3                  # m/s, m, m
z_out = s0 * (flux / density) * wafer / (gas_speed * gap)
positions = np.linspace(0, z_out, 101)


def outlet_uptake(scale, x):
    def rate(s, y):
        gas = scale * np.exp(-cumulative_trapezoid(1 - y, positions, initial=0))
        return gas * (1 - y)
    return integrate(rate, positions.size, x)[-1]


ex, ez = np.exp(x_root), np.exp(z_out)
outlet = (ex - 1) / (ex + ez - 1)
outlet_gain = x_root * ex * ez / ((ex - 1) * (ex + ez - 1))
assert abs((1 - outlet_uptake(1.0, x_root)) / (1 - outlet) - 1) < 1e-3
assert abs(numerical_gain(outlet_uptake, x_root) / outlet_gain - 1) < 1e-3

# Parasitic continuous growth, in layers per unit exposure
parasitic = 1e-3


def parasitic_gain(x):
    return (x * np.exp(-x) + parasitic * x) / (1 - np.exp(-x) + parasitic * x)


def parasitic_uptake(scale, x):
    return integrate(lambda s, y: scale * (1 - y), 1, x)[0] + integrate(
        lambda s, y: np.array([scale * parasitic]), 1, x)[0]


assert abs(numerical_gain(parasitic_uptake, x_root)
           / parasitic_gain(x_root) - 1) < 1e-4
best = minimize_scalar(parasitic_gain, bounds=(5, 14), method="bounded",
                       options={"xatol": 1e-8})
assert best.success and best.fun > 0.01

# Desorption
desorption = 1e-3


def desorption_gain(x):
    return desorption / (1 + desorption) + x / np.expm1((1 + desorption) * x)


def desorption_uptake(scale, x):
    return integrate(
        lambda s, y: scale * (1 - y) - desorption * y, 1, x)[0]


for x in (x_root, 15.0):
    assert abs(numerical_gain(desorption_uptake, x)
               / desorption_gain(x) - 1) < 1e-4

print(f"Exposure x for reduction 100: {x_root:.4f}")
print(f"Same root from integrated rate equation: {root_from_rate:.4f}")
print("Iterates from 6:", " ".join(f"{v:.4f}" for v in iterates[:7]))
print(f"Slope of iteration map at root: {map_slope:.3f}")
print(f"exp(x) and 1+100x at root: {ex:.2f}, {1 + 100*x_root:.2f}")
print(f"Coverage and open fraction at root: {base:.5f}, {1-base:.5f}")
print(f"Root of absolute criterion x exp(-x)=0.01: {x_absolute:.4f}")
print(f"Exposure for reduction 10: {exposure_for_reduction(10):.3f}")
print(f"Exposure for reduction 1000: {exposure_for_reduction(1000):.3f}")
print(f"G at x = 0.1, 1, 3: {gain(.1):.3f}, {gain(1.):.3f}, {gain(3.):.3f}")
print(f"G at x = 6.5: {gain(6.5):.5f}")
print(f"Molar mass: {molar_mass:.0f} g/mol; temperature: {temperature:.0f} K")
print(f"Precursor partial pressure: {pressure:.2f} Torr")
print(f"Reaction probability: {s0:.3f}; sites: {sites_nm2:.0f} per nm2")
print(f"Molecular flux: {flux_nm2:.4g} per nm2 per s")
print(f"Exposure rate x/t: {rate_per_s:.3f} per s")
print(f"Pulse time: {pulse:.3f} s")
print(f"Pressure-time exposure: {pressure*pulse:.4f} Torr s")
print(f"95% coverage: x = {x_95:.3f}, time {x_95/rate_per_s:.3f} s")
print(f"G at 95% coverage: {gain(x_95):.4f}")
print(f"Exposure ratio, root to 95% coverage: {x_root/x_95:.3f}")
print(f"Flux variation: {100*variation:.0f} %")
print(f"First-order coverage change: {100*gain(x_root)*variation:.4f} %")
print(f"Exact change for flux excess: {100*finite_change(variation):.4f} %")
print(f"Exact change for flux deficit: {100*finite_change(-variation):.4f} %")
print(f"Second-order correction x*d/2: {50*x_root*variation:.1f} %")
print(f"Flux variation with 5% correction: {100*0.1/x_root:.2f} %")
print(f"Growth per full cycle: {growth_nm:.1f} nm; cycles: {cycles}")
print(f"Film thickness: {film_nm:.2f} nm")
print(f"First-order thickness change: {film_nm*gain(x_root)*variation:.4f} nm")
print(f"Slow sites: fraction {slow_fraction:.1f}, rate ratio {slow_ratio:.1f}")
print(f"G with slow sites at root: {slow_gain(x_root):.4f}")
print(f"x restoring G=0.01 with slow sites: {x_slow:.2f}")
print(f"Pulse time for that x: {x_slow/rate_per_s:.2f} s")
print(f"Gas speed: {gas_speed:.0f} m/s; gap: {gap*1e3:.0f} mm")
print(f"Wafer length: {wafer*1e3:.0f} mm; depletion number z: {z_out:.3f}")
print(f"Outlet open fraction: {1-outlet:.5f}")
print(f"Inlet-to-outlet coverage drop: {100*(1-outlet/base):.3f} %")
print(f"G at outlet: {outlet_gain:.4f}")
print(f"Parasitic growth: {parasitic:.3f} layer per unit x")
print(f"G with parasitic growth at root: {parasitic_gain(x_root):.4f}")
print(f"Minimum G with parasitic growth: {best.fun:.5f} at x = {best.x:.2f}")
print(f"Desorption-to-adsorption rate ratio: {desorption:.3f}")
print(f"G with desorption at root: {desorption_gain(x_root):.5f}")
print(f"Floor of G with desorption: {desorption/(1+desorption):.6f}")
print("checks complete")
```

Running it gives:

```
Exposure x for reduction 100: 6.4746
Same root from integrated rate equation: 6.4746
Iterates from 6: 6.0000 6.3986 6.4628 6.4728 6.4743 6.4746 6.4746
Slope of iteration map at root: 0.154
exp(x) and 1+100x at root: 648.46, 648.46
Coverage and open fraction at root: 0.99846, 0.00154
Root of absolute criterion x exp(-x)=0.01: 6.4728
Exposure for reduction 10: 3.615
Exposure for reduction 1000: 9.118
G at x = 0.1, 1, 3: 0.951, 0.582, 0.157
G at x = 6.5: 0.00979
Molar mass: 72 g/mol; temperature: 473 K
Precursor partial pressure: 0.01 Torr
Reaction probability: 0.001; sites: 4 per nm2
Molecular flux: 1.903e+04 per nm2 per s
Exposure rate x/t: 4.759 per s
Pulse time: 1.361 s
Pressure-time exposure: 0.0136 Torr s
95% coverage: x = 2.996, time 0.630 s
G at 95% coverage: 0.1577
Exposure ratio, root to 95% coverage: 2.161
Flux variation: 5 %
First-order coverage change: 0.0500 %
Exact change for flux excess: 0.0427 %
Exact change for flux deficit: -0.0590 %
Second-order correction x*d/2: 16.2 %
Flux variation with 5% correction: 1.54 %
Growth per full cycle: 0.1 nm; cycles: 200
Film thickness: 19.97 nm
First-order thickness change: 0.0100 nm
Slow sites: fraction 0.1, rate ratio 0.1
G with slow sites at root: 0.0453
x restoring G=0.01 with slow sites: 35.81
Pulse time for that x: 7.53 s
Gas speed: 5 m/s; gap: 10 mm
Wafer length: 300 mm; depletion number z: 0.559
Outlet open fraction: 0.00270
Inlet-to-outlet coverage drop: 0.115 %
G at outlet: 0.0175
Parasitic growth: 0.001 layer per unit x
G with parasitic growth at root: 0.0164
Minimum G with parasitic growth: 0.01002 at x = 9.00
Desorption-to-adsorption rate ratio: 0.001
G with desorption at root: 0.01093
Floor of G with desorption: 0.000999
checks complete
```
